# Weak-Field Stark Shift of a Carrier in a Hard-Wall Channel, part 2

To calculate the charge in a thin channel, one must decide whether to solve the wave equation again at every gate field or keep the zero-field lowest level. For a carrier with few others around it, the density at fixed chemical potential varies as \(\exp(-E/k_{\rm B}T)\), so the level's movement, the Stark shift \(\Delta E\), is compared with \(k_{\rm B}T\).

The channel has thickness \(L\), mass \(m\) along its normal \(z\), and hard walls at \(z=\pm L/2\), where the wavefunction vanishes. The free-electron mass is \(m_0\). An electron of charge \(-e\) in a uniform field \(F\) along \(+z\) has potential energy \(eFz\), zero at mid-plane, and is pulled toward the left wall. Taking the zero at that wall instead would add \(eFL/2\) to every level.

With \(u=z/L\) and energies in units of \(\hbar^2/(mL^2)\), the Hamiltonian is

\[
h=-\frac12\frac{d^2}{du^2}+fu,\qquad
f=\frac{eFL}{\hbar^2/(mL^2)}=\frac{meFL^3}{\hbar^2}.
\]

Its ground energy is

\[
\varepsilon(f)=\varepsilon_0-Cf^2+\cdots,\qquad
\varepsilon_0=\frac{\pi^2}{2},\qquad C=\frac{15-\pi^2}{24\pi^4}=0.0021945 .
\]

The gap to the next level is \(3\pi^2/2\) at zero field. The quadratic law gives the shift and the mean position (centroid):

\[
\Delta E=-C\,\frac{\hbar^2}{mL^2}\left(\frac{meFL^3}{\hbar^2}\right)^2
=-C\,\frac{m e^2F^2L^4}{\hbar^2},
\]
\[
\langle u\rangle=-2Cf,\qquad
\langle z\rangle=-2C\,\frac{meFL^4}{\hbar^2}.
\]

The next term in \(\varepsilon\) is \(+Df^4\), with \(D=1.777\times10^{-7}\). The quadratic law errs by 5 % of its own value at \(f=26.45\).

A model that keeps only the two lowest field-free states, coupled by a matrix element of \(u\) of size 0.1801, nearly reproduces \(C\), but at large \(f\) its energy approaches \(-0.18f\). The powers of \(F\), \(L\) and \(m\) in \(\Delta E\) were also tested by solving the wave equation on a grid.

### The opposite limit: a carrier pressed against a wall

The potential is nowhere below \(-f/2\), and the kinetic energy is positive, so \(\varepsilon>-f/2\). The quadratic law would eventually cross this floor and must fail before then.

An upper bound shows how the energy approaches the floor. Take a trial state equal to half a sine wave in a strip of width \(a\le1\) beside the left wall, and zero elsewhere. Its kinetic energy is \(\pi^2/(2a^2)\), and its mean distance from the wall is \(a/2\). Therefore

\[
\varepsilon\le-\frac f2+\frac{fa}{2}+\frac{\pi^2}{2a^2}.
\]

Setting the derivative with respect to \(a\) to zero gives \(a^3=2\pi^2/f\), which fits in the well when \(f\ge2\pi^2\). At this width the last term equals \(fa/4\), and

\[
-\frac f2<\varepsilon\le-\frac f2+\frac34(2\pi^2)^{1/3}f^{2/3}.
\]

So \(\varepsilon/f\to-1/2\) as \(f\to\infty\), which the two-state model missed. In physical units the last term is proportional to \(f^{2/3}/L^2\), and since \(f^{2/3}\propto L^2\), it does not depend on \(L\). The trial carrier sits at one wall and no longer feels the other. The fourth-power law belongs to the regime in which the wavefunction still fills the channel.

### An InSe film between two gates

Consider an InSe film of 12 layers between hexagonal boron nitride (hBN) layers. The parameters are rough typical values: \(L=10\) nm, \(m=0.08\,m_0\), and a mean field of 0.10 MV/cm in the channel at 300 K. The relative permittivity along the normal is taken as 8.0. The sheet density is \(10^{11}\) cm\(^{-2}\).

Two gates allow the mean field and the density to be set separately. By Gauss's law the displacements at the two faces differ by the channel charge, here 0.0160 μC/cm², while their mean is 0.0708 μC/cm². The displacement at each face therefore departs from the mean by 0.0080 μC/cm², or 11 %. The uniform-field model keeps the mean and drops this variation.

With \(\hbar^2/m_0=0.07620\) eV nm², the energy unit is

\[
\frac{\hbar^2}{mL^2}=\frac{0.07620}{0.08\times10^2}\ \text{eV}=9.525\ \text{meV}.
\]

A field of 0.10 MV/cm is 0.010 V/nm, so the potential drop \(eFL\) is 100 meV, and

\[
f=\frac{100}{9.525}=10.50,\qquad
\Delta E=-0.0021945\times(10.50)^2\times9.525\ \text{meV}=-2.30\ \text{meV}.
\]

The confinement energy is 47 meV and the gap to the next level is 141 meV. The fourth-order term is \(+0.02\) meV, and the direct solution of the hard-wall problem gives \(-2.28\) meV. The centroid moves by \(-0.46\) nm according to the leading formula and by \(-0.45\) nm in the direct solution. At this thickness and mass the quadratic law reaches its 5 % error at 0.25 MV/cm. Had the energy been referred to the left wall, a term of \(+50\) meV would have appeared beside the shift.

### Replacing the hard walls

The hBN barrier is taken as 2.0 eV high with a mass \(m_b=0.5\,m_0\). A barrier more than 40 times the confinement energy might seem as good as a hard wall. The matching condition shows why it need not be.

In a one-band description with different masses, \(\psi\) and \(\psi'/m\) are continuous, which conserves the particle current. Beyond the right wall \(\psi\) decays as \(e^{-\kappa(z-L/2)}\), with \(\kappa=\sqrt{2m_b(V_0-E)}/\hbar\) for a barrier of height \(V_0\). Just inside the wall,

\[
\frac{\psi'}{m}=-\frac{\kappa\psi}{m_b}
\quad\Longrightarrow\quad
\psi'=-\frac{\psi}{\delta},\qquad
\delta=\frac{m_b}{m\,\kappa}.
\]

Extended in a straight line, the inner wavefunction reaches zero a distance \(\delta\) beyond the wall. For small \(\delta/L\) the well behaves as one of width \(L+2\delta\), and the size of the shift grows by the fraction \(8\delta/L\). The hard-wall limit therefore requires \(m_b/(m\kappa L)\ll1\), and a high barrier alone does not guarantee it.

For the example,

\[
\kappa=\sqrt{\frac{2\times0.5\times(2.0-0.047)}{0.07620}}\ \text{nm}^{-1}=5.1\ \text{nm}^{-1},
\qquad
\delta=\frac{0.5}{0.08\times5.1}\ \text{nm}=1.2\ \text{nm}.
\]

The decay length \(1/\kappa\) is just 0.2 nm, but the mass ratio enlarges \(\delta\) sixfold. The first-order estimate \(8\delta/L\) is about 100 %, so the expansion has left its range. Solving the finite-barrier problem, with the field in hBN raised by the permittivity ratio 8.0/3.5, increases the size of the shift by 114 % relative to the hard-wall solution. The level then moves by about \(-4.9\) meV.

The limit \(V_0\to\infty\) at fixed masses does recover hard walls, since \(\kappa\) then grows without bound. The barrier in this example is far from that limit.

### Other omissions, one at a time

The percentages below compare the size of the shift with the hard-wall solution, at the same field and nominal thickness. They are separate estimates and should not be added.

**Nonparabolic band.** In a two-band model with gap \(E_g=1.3\) eV, the levels obey \(E(1+E/E_g)=E_{\rm par}\), where \(E_{\rm par}\) is the parabolic energy. The parabolic values 47 and 188 meV become 45 and 167 meV, so their separation drops from 141 to about 121 meV. If the coupling stays the same, the shift grows by the factor \(141/121\), or about 16 %. The full two-band solution also gives \(+16\) %.

**Discrete layers.** Replace the film by a chain of 12 sites with the same band-edge mass. The wavefunction of the chain vanishes one spacing beyond the outermost sites, so the distance between its zeros is 10.83 nm. The fourth power of \(10.83/10\) gives \(+38\) %, and the chain itself gives \(+40\) %. A change of one layer spacing in the effective thickness thus matters far more than the first correction to the weak-field law, which is about 1 % here.

**Electrostatics.** Nearest image charges in the two interfaces change the shift by \(-3\) %. Image charges also move the zero-field level, by an amount that depends on the gates: with hard walls, about \(+10\) meV for thick hBN without gates, but only about half a meV downward with metal gates behind 5 nm of hBN. These image values treat both crystals as isotropic, with permittivities 8.0 and 3.5. Image fields also depend on the in-plane permittivity. With an in-plane value of about 6.9 for hBN, the three numbers become about \(-2\) %, \(+6\) meV and \(-1.7\) meV. The gated value is a near-cancellation, and even its sign is uncertain: for isotropic hBN with permittivity 3.0 it is \(+0.7\) meV. The field of the channel charge, solved self-consistently with all carriers in the first subband, changes the centroid displacement by \(-0.8\) %. The displacement needs no energy reference. Measured from the mid-plane potential, the same charge also lowers the level by 0.6 to 0.7 meV, with or without the mean field. A density calculation at fixed chemical potential should include both this contribution and that of the image charges.

**Temperature and filling.** At 300 K, \(k_{\rm B}T=25.9\) meV, and the occupation of the second subband is 0.4 % of the first with hard walls. With the finite barriers above, the gap is smaller and the occupation is about 2 %. In the hard-wall well the second level moves up by 0.67 meV: the ground level pushes it up, and higher levels push it down by less. With an in-plane mass \(m_\parallel=0.14\,m_0\), one valley and two spins, the density of states is \(m_\parallel/(\pi\hbar^2)\). The Fermi energy at zero temperature would be 1.7 meV, well below \(k_{\rm B}T\), so the carriers are nondegenerate.

**Leakage and breakdown.** The field in hBN is 0.23 MV/cm, well below its breakdown field, which is roughly several MV/cm. For a 5 nm layer, a tunnelling estimate using the lowest barrier height throughout gives a factor of about \(10^{-21}\). The potential drop across the film is 8 % of the band gap, so the field does not bring the valence edge at one face level with the conduction edge at the other.

### Beside the real case

The light normal mass and the thickness are in the range of few-layer to multilayer InSe, as far as rough values can establish. The density is low for a transistor in its on state, where \(10^{12}\) cm\(^{-2}\) or more is usual. At \(10^{12}\) cm\(^{-2}\) the channel charge would be 0.16 μC/cm², and the field would change by about 0.23 MV/cm from one face to the other. With hard walls, the potential of this charge would lower the level, measured from mid-plane, by about 6.5 meV even at zero mean field, and would reduce the size of the Stark shift by about 27 %. A uniform field would then be a poor starting point for the energy, although the centroid displacement would change by only 8 %.

Of the assumptions examined, the impenetrable wall moves the number furthest: from \(-2.3\) to about \(-4.9\) meV with the rough barrier parameters used here. The matching rule is itself an assumption at an interface between layered crystals, and the chain, which ends abruptly, gives about \(-3.2\) meV. For this film the hard-wall formula supplies only the order of magnitude. Because \(\delta\) is not small enough beside \(L\), the shift does not follow a pure fourth power of \(L\), and even its first digit depends on how the boundary is modelled.

### Back to the decision

For nondegenerate carriers, with the chemical potential held fixed relative to the mid-plane potential, a shift \(\Delta E\) multiplies the first-subband density by \(\exp(-\Delta E/k_{\rm B}T)\). The hard-wall shift gives

\[
\exp\!\left(\frac{2.3}{25.9}\right)=1.09,
\]

an increase of 9 % over the first-subband density computed with the zero-field level. The finite-barrier shift gives \(\exp(4.9/25.9)=1.21\), an increase of 21 %. With all subbands and Fermi statistics included, the total density rises by 9 % with hard walls and by 19 % with finite barriers.

If the density is needed within a factor of two, the zero-field level suffices at this field. If it is needed within 10 %, the hard-wall formula would narrowly allow the shift to be ignored, but the finite-barrier result would not. The wave equation should then be solved with the field and with realistic boundaries. At another thickness the choice must be made again: at fixed field and mass, within the weak-field hard-wall model, doubling \(L\) multiplies the shift by 16 and \(f\) by 8. For this film that would give \(f=84\), far beyond the 5 % point. The weak-field formula would give \(-37\) meV, while a direct solution of the hard-wall problem gives \(-27\) meV. Either value rules out the zero-field level for a density within a factor of two, but the formula is then too inaccurate to supply the correction.

The check's output lists the inputs and the main computed values of this example.

## Table of computed values

```
Prefactor C, closed form: 0.0021945
Prefactor C, sum over states: 0.0021945
Share of first excited state in C: 99.87 %
Matrix element |<2|u|1>|: 0.18013
Fourth-order coefficient D: 1.7768e-07
D from diagonalization at f = 2: 1.7754e-07
f where quadratic law errs by 5 % of its value: 26.45
Fitted powers of F, L, m: 1.9998, 3.9996, 0.9999
Example inputs (rough typical values, InSe between hBN)
Layers: 12; thickness L: 10.0 nm
Mass normal, in plane: 0.08, 0.14 m0
Mean channel field F: 0.10 MV/cm
Sheet density: 1.0e+11 cm^-2; temperature: 300 K
Band gap: 1.3 eV; hBN barrier: 2.0 eV
hBN mass: 0.5 m0; hBN thickness: 5.0 nm
Relative permittivity InSe, hBN: 8.0, 3.5
Example results
hbar^2/m0: 0.076200 eV nm^2
Energy unit hbar^2/(m L^2): 9.5250 meV
Scaled field f: 10.499
Potential drop e F L: 100.0 meV
Linear term e F L/2 for wall reference: 50.0 meV
Ground energy E1: 47.00 meV; gap E2-E1: 141.01 meV
Stark shift, formula: -2.3040 meV = -2.3040e-03 eV
Stark shift, numerical: -2.2839 meV
Fourth-order term: 0.0206 meV
Centroid, formula: -0.4608 nm; numerical: -0.4528 nm
Field for 5 % error at this L: 0.252 MV/cm
Mean displacement in channel: 0.0708 uC/cm^2
Channel charge e n: 0.0160 uC/cm^2
Neglected effects (change relative to hard-wall numerical result)
Finite barriers, shift: +113.9 %
Two-band nonparabolicity, shift: +16.2 %
Layer chain, shift: +40.3 %
Chain width between zeros: 10.83 nm
Nearest images, shift: -3.1 %
Channel charge, centroid: -0.8 %
Thermal energy kT: 25.85 meV; Fermi energy at 0 K: 1.71 meV
Second-to-first subband occupation: 0.38 %
Stark shift of second level: +0.6676 meV
Field in hBN: 0.229 MV/cm
Lowest barrier height for tunnelling: 1.789 eV
log10 of tunnelling factor through hBN: -21.0
Potential drop / band gap: 0.077
```
